# Capacitance step from one emitted electron in a small junction: test program

```python
# Result under test: one electron emitted at depth x in a depleted n-type layer
# raises the capacitance by dC/C = x/(N A W^2); its mean over 0..W is 1/(2 N A W).
# N: donor density, A: area, W: depletion width defined by C = eps A / W.
# Lengths are in micrometres and potentials in volts. The contact is at x = 0,
# the neutral bulk has potential 0, and the side walls carry no normal field.
# Independent road: nonlinear Poisson-Boltzmann solutions with and without the
# extra charge, each followed by a linear-response calculation of C.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
DONORS = 1e15 * 1e-12          # per cubic micrometre
AREA, WIDTH = 1.0, 1.0         # square micrometre, micrometre
TEMPERATURE = 90.0             # K
EPS_REL = 11.7                 # silicon, rough
TRAP_DEPTH = 0.17              # eV below conduction band, rough
BARRIER = 0.50                 # eV, rough
DONOR_DEPTH = 0.045            # eV, phosphorus, rough
DOS_MASS, COND_MASS, LIGHT_MASS = 1.08, 0.26, 0.19
CROSS_SECTION = 1e-14          # cm2, rough
AC_VOLTAGE = 0.020             # V amplitude
LENGTH = 1.8                   # simulated depth, micrometre

eps = EPS_REL * const.epsilon_0 * 1e-6       # F per micrometre
vt = kB * TEMPERATURE / q
curvature = q * DONORS / eps                 # V per square micrometre
v_dep = curvature * WIDTH**2 / 2
v_total = v_dep + vt
debye = np.sqrt(vt / curvature)
n_dopants = DONORS * AREA * WIDTH


class Junction:
    """Finite-volume junction with side_cells x side_cells lateral cells."""

    def __init__(self, depth_cells, side_cells):
        m = side_cells
        self.h = LENGTH / depth_cells
        self.s = np.sqrt(AREA) / m
        self.shape = (depth_cells - 1, m, m)
        self.x = self.h * np.arange(1, depth_cells)
        self.cell_donors = DONORS * self.h * self.s**2
        size = (depth_cells - 1) * m * m
        i = np.arange(m)
        links = (i > 0).astype(int) + (i < m - 1).astype(int)
        lateral = links[:, None] + links[None, :]
        diag = 2 / self.h**2 + lateral / self.s**2
        self.bands = np.zeros((m * m + 1, size))
        self.bands[0] = np.broadcast_to(diag, self.shape).ravel()
        self.bands[m * m, :size - m * m] -= 1 / self.h**2
        if m > 1:
            ok = np.broadcast_to((i < m - 1)[None, None, :], self.shape)
            self.bands[1] -= ok.ravel() / self.s**2
            ok = np.broadcast_to((i < m - 1)[None, :, None], self.shape)
            self.bands[m] -= ok.ravel() / self.s**2

    def minus_laplacian(self, f):
        g = np.pad(f, ((1, 1), (0, 0), (0, 0)))
        out = (2 * f - g[2:] - g[:-2]) / self.h**2
        if self.shape[1] > 1:
            for axis in (1, 2):
                pad = [(0, 0)] * 3
                pad[axis] = (1, 1)
                flux = np.pad(np.diff(f, axis=axis), pad)
                out -= np.diff(flux, axis=axis) / self.s**2
        return out

    def linear_solve(self, phi, rhs):
        ab = self.bands.copy()
        ab[0] += curvature * np.exp(phi / vt).ravel() / vt
        return solveh_banded(ab, rhs.ravel(), lower=True).reshape(self.shape)

    def potential(self, fixed, bending=v_total, start=None):
        if start is None:
            edge = np.sqrt(2 * (bending - vt) / curvature)
            guess = -curvature / 2 * np.clip(edge - self.x, 0, None)**2
            start = np.broadcast_to(guess[:, None, None], self.shape)
        phi = start.copy()
        for _ in range(300):
            res = curvature * (fixed - np.exp(phi / vt))
            res = res - self.minus_laplacian(phi)
            res[0] -= bending / self.h**2
            step = self.linear_solve(phi, res)
            phi += np.clip(step, -3 * vt, 3 * vt)
            if np.max(np.abs(step)) < 1e-9:
                return phi
        raise RuntimeError("Newton iteration did not converge")

    def capacitance(self, phi):
        """C/(eps A), in inverse micrometres."""
        rhs = np.zeros(self.shape)
        rhs[0] = 1 / self.h**2
        return np.mean(1 - self.linear_solve(phi, rhs)[0]) / self.h

    def relative_step(self, site, fixed, phi, c0):
        charged = fixed.copy()
        charged[site] += 1 / self.cell_donors
        new = self.potential(charged, start=phi)
        return self.capacitance(new) / c0 - 1


# One-dimensional junction: an elementary charge spread over a sheet
line = Junction(360, 1)
uniform = np.ones(line.shape)
phi1 = line.potential(uniform)
c1 = line.capacitance(phi1)
assert abs(1 / c1 - WIDTH) < 3e-3
steps = np.array([line.relative_step((i, 0, 0), uniform, phi1, c1)
                  for i in range(len(line.x))])
for depth in (0.25, 0.50, 0.75):
    found = np.interp(depth, line.x, steps)
    assert abs(found / (depth / (n_dopants * WIDTH)) - 1) < 0.01

# Soft-edge response formula at every depth
phi_full = np.concatenate(([-v_total], phi1.ravel(), [0.0]))
field = np.gradient(phi_full, line.h, edge_order=2)
kernel = (1 - np.exp(phi_full / vt) - field / field[0]) / n_dopants
kernel_error = np.max(np.abs(steps - kernel[1:-1])) * n_dopants
assert kernel_error < 0.02     # finite charge and finite grid
all_depths = np.sum(steps) * line.h / WIDTH
simple_mean = 1 / (2 * n_dopants)
assert abs(all_depths / (simple_mean * (1 - vt / v_dep)) - 1) < 0.01


def mean_step(low, high):
    points = low + (high - low) * (np.arange(4000) + 0.5) / 4000
    return np.mean(np.interp(points, np.r_[0, line.x], np.r_[0, steps]))


inside_mean = mean_step(0, WIDTH)

# Bulk Fermi level with partly neutral donors (twofold ground level only)
nc = 2 * (DOS_MASS * m0 * kB * TEMPERATURE / (2 * np.pi * hbar**2))**1.5
nc *= 1e-18                                  # per cubic micrometre
n1 = nc / 2 * np.exp(-DONOR_DEPTH / vt)
n_free = (-n1 + np.sqrt(n1**2 + 4 * n1 * DONORS)) / 2
fermi_depth = vt * np.log(nc / n_free)
ionized = n_free / DONORS
ratio = (1 - ionized) / ionized
charge_integral = quad(
    lambda p: 1 / (1 + ratio * np.exp(p / vt)) - ionized * np.exp(p / vt),
    -v_total, 0, points=[-10 * vt, -3 * vt], epsabs=1e-11)[0]
frozen_offset = (v_total - charge_integral) / vt

# Where the level crosses the Fermi level, at rest and during the pulse
gap = TRAP_DEPTH - fermi_depth
transition = np.sqrt(2 * (gap - vt) / curvature)
v_zero_bias = BARRIER - fermi_depth
pulse_width = np.sqrt(2 * (v_zero_bias - vt) / curvature)
high, low = WIDTH - transition, pulse_width - transition
phi_pulse = line.potential(uniform, bending=v_zero_bias)
assert abs(np.interp(-gap, phi1.ravel(), line.x) - high) < 3e-3
assert abs(np.interp(-gap, phi_pulse.ravel(), line.x) - low) < 3e-3
flatband_mean, window_mean = mean_step(0, high), mean_step(low, high)
assert abs(flatband_mean / (high / (2 * n_dopants * WIDTH)) - 1) < 0.01
assert abs(window_mean / ((low + high) / (2 * n_dopants * WIDTH)) - 1) < 0.01

# Three-dimensional junction: one localized charge
box = Junction(72, 10)
smooth = np.ones(box.shape)
phi3 = box.potential(smooth)
c3 = box.capacitance(phi3)
middle = int(np.argmin(np.abs(box.x - WIDTH / 2)))
centre = box.relative_step((middle, 5, 5), smooth, phi3, c3)
corner = box.relative_step((middle, 0, 0), smooth, phi3, c3)
assert abs(centre / simple_mean - 1) < 0.02
assert abs(corner / simple_mean - 1) < 0.02

# Random donor positions: scatter of the step at mid-depth
rng = np.random.default_rng(7)
random_steps, random_caps = [], []
for _ in range(10):
    fixed = rng.poisson(box.cell_donors, box.shape) / box.cell_donors
    phi = box.potential(fixed, start=phi3)
    cap = box.capacitance(phi)
    random_caps.append(cap / c3)
    for site in ((middle, 1, 2), (middle, 5, 5), (middle, 8, 3)):
        random_steps.append(box.relative_step(site, fixed, phi, cap))

# Field-assisted tunnelling: best compromise of thermal and tunnel factors
peak_field = curvature * WIDTH * 1e6         # V/m
kt = kB * TEMPERATURE
mass = LIGHT_MASS * m0


def negative_exponent(u):                    # u = energy / kT
    action = 4 * np.sqrt(2 * mass) * (u * kt)**1.5
    return -(u - action / (3 * hbar * q * peak_field))


best = minimize_scalar(negative_exponent, bounds=(0, 5), method="bounded",
                       options={"xatol": 1e-10})
tunnel_exponent = (hbar * q * peak_field)**2 / (24 * mass * kt**3)
assert abs(-best.fun / tunnel_exponent - 1) < 1e-3

speed = np.sqrt(3 * kt / (COND_MASS * m0)) * 100       # cm/s
rate = CROSS_SECTION * speed * nc * 1e12 * np.exp(-TRAP_DEPTH / vt)
capacitance = eps * AREA / WIDTH
spread_volume = (AREA * WIDTH + 4 * np.sqrt(AREA) * np.pi * WIDTH**2 / 4
                 + 2 * np.pi * WIDTH**3 / 3) / (AREA * WIDTH)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Area", AREA, "um2")
show("Depletion width", WIDTH, "um")
show("Donor density", DONORS * 1e12, "cm^-3")
show("Donors in depleted volume", n_dopants)
show("Mean relative step, sharp edge", simple_mean)
show("Largest relative step, sharp edge", 1 / n_dopants)
show("Temperature", TEMPERATURE, "K")
show("Relative permittivity", EPS_REL)
show("Thermal voltage", vt * 1e3, "mV")
show("Depletion voltage qNW^2/(2 eps)", v_dep, "V")
show("Total band bending", v_total, "V")
show("Debye length", debye * 1e3, "nm")
show("Capacitance", capacitance * 1e18, "aF")
show("Mean capacitance step", capacitance * simple_mean * 1e18, "aF")
show("AC amplitude", AC_VOLTAGE * 1e3, "mV")
show("AC charge amplitude", capacitance * AC_VOLTAGE / q, "electrons")
show("Change of AC charge amplitude",
     capacitance * AC_VOLTAGE * simple_mean / q, "electrons")
show("Numerical width from capacitance", 1 / c1, "um")
for depth in (0.25, 0.50, 0.75, 1.00):
    show(f"Numerical step at depth {depth:.2f} um",
         np.interp(depth, line.x, steps))
show("Largest soft-edge formula error times NAW", kernel_error)
show("Numerical integral over all depths / W", all_depths)
show("Numerical mean inside 0..W", inside_mean)
show("3D step, mid-depth, lateral centre", centre)
show("3D step, mid-depth, lateral corner", corner)
show("Trap level below conduction band", TRAP_DEPTH, "eV")
show("Fermi level below conduction band", fermi_depth, "eV")
show("Fermi level minus trap level", gap, "eV")
show("Transition distance lambda", transition, "um")
show("Deepest emitting position W-lambda", high, "um")
show("Mean step, pulse to flat band", flatband_mean)
show("Contact barrier", BARRIER, "eV")
show("Reverse bias", v_total - v_zero_bias, "V")
show("Depletion width at zero bias", pulse_width, "um")
show("Shallow end of filled window", low, "um")
show("Mean step, pulse to zero bias", window_mean)
show("Capture cross-section", CROSS_SECTION, "cm2")
show("Rough emission time", 1e3 / rate, "ms")
show("Neutral donor fraction in bulk, ground level only", 1 - ionized)
show("Band-bending offset with freeze-out", frozen_offset, "kT/q")
show("Poisson scatter of donor number", np.sqrt(n_dopants))
show("Random donors: mean mid-depth step", np.mean(random_steps))
show("Random donors: standard deviation of step",
     np.std(random_steps, ddof=1))
show("Random donors: relative scatter of capacitance",
     np.std(random_caps, ddof=1) / np.mean(random_caps))
show("Volume within W of contact, divided by A W", spread_volume)
show("Peak field", peak_field * 1e-8, "MV/cm")
show("Maximum thermal-tunnelling exponent, not rate change", tunnel_exponent)
print("PASS")
```

Running it gives:

```
Area: 1 um2
Depletion width: 1 um
Donor density: 1e+15 cm^-3
Donors in depleted volume: 1000
Mean relative step, sharp edge: 0.0005
Largest relative step, sharp edge: 0.001
Temperature: 90 K
Relative permittivity: 11.7
Thermal voltage: 7.756 mV
Depletion voltage qNW^2/(2 eps): 0.7733 V
Total band bending: 0.7811 V
Debye length: 70.81 nm
Capacitance: 103.6 aF
Mean capacitance step: 0.0518 aF
AC amplitude: 20 mV
AC charge amplitude: 12.93 electrons
Change of AC charge amplitude: 0.006466 electrons
Numerical width from capacitance: 1 um
Numerical step at depth 0.25 um: 0.0002501
Numerical step at depth 0.50 um: 0.0005004
Numerical step at depth 0.75 um: 0.0007501
Numerical step at depth 1.00 um: 0.0004107
Largest soft-edge formula error times NAW: 0.001714
Numerical integral over all depths / W: 0.000495
Numerical mean inside 0..W: 0.0004595
3D step, mid-depth, lateral centre: 0.0005004
3D step, mid-depth, lateral corner: 0.0005013
Trap level below conduction band: 0.17 eV
Fermi level below conduction band: 0.06638 eV
Fermi level minus trap level: 0.1036 eV
Transition distance lambda: 0.3521 um
Deepest emitting position W-lambda: 0.6479 um
Mean step, pulse to flat band: 0.0003242
Contact barrier: 0.5 eV
Reverse bias: 0.3474 V
Depletion width at zero bias: 0.7421 um
Shallow end of filled window: 0.39 um
Mean step, pulse to zero bias: 0.0005194
Capture cross-section: 1e-14 cm2
Rough emission time: 5.698 ms
Neutral donor fraction in bulk, ground level only: 0.1126
Band-bending offset with freeze-out: 1.007 kT/q
Poisson scatter of donor number: 31.62
Random donors: mean mid-depth step: 0.0005056
Random donors: standard deviation of step: 2.677e-05
Random donors: relative scatter of capacitance: 0.01241
Volume within W of contact, divided by A W: 6.236
Peak field: 0.01547 MV/cm
Maximum thermal-tunnelling exponent, not rate change: 0.08568
PASS
```
